\section*{Why Counterpoise Correction Cannot Raise a Fixed-Geometry Hartree-Fock Binding Energy}

\section*{Question}

A water molecule lands on a surface during atomic layer deposition. Its binding energy is calculated with Hartree-Fock theory in atom-centred functions, and then recalculated with the counterpoise correction: each separated fragment is also given the functions of its absent partner. Why can this correction not increase the binding energy at a fixed geometry, and what must be true of the calculations for that to hold?

\section*{Answer}

\subsection*{The imbalance that is being corrected}

Let $A$ be the surface patch and $B$ the molecule, with basis sets $a$ and $b$. The complex $AB$ is calculated in the joined set $ab$. Electrons that belong mainly to the molecule can then use functions centred on the surface, and the reverse. Part of this freedom describes real bonding. Another part repairs defects of each fragment's own basis. An isolated fragment in its own basis has no such help, so the energy difference contains a basis-set imbalance.

The counterpoise correction gives the isolated fragment the same help. The partner's nuclei and electrons are removed, but its functions stay at their places as ghost functions. Write $E_A[a]$ and $E_A[ab]$ for the energies of $A$ without and with them. Binding energies are counted positive when the complex lies below its fragments:
\begin{align}
D&=E_A[a]+E_B[b]-E_{AB},\\
D_{\mathrm{CP}}&=E_A[ab]+E_B[ab]-E_{AB}.
\end{align}
All nuclei keep the positions they have in the complex. Subtracting the second line from the first removes $E_{AB}$:
\begin{equation}
D-D_{\mathrm{CP}}=\delta_A+\delta_B,\qquad
\delta_X=E_X[x]-E_X[ab],
\label{difference}
\end{equation}
where $x$ is the own basis of fragment $X$. The question is therefore about the fragments alone. Even a poor solution for the complex would shift $D$ and $D_{\mathrm{CP}}$ equally, provided the same $E_{AB}$ is used in both.

\subsection*{Why a ghost function cannot raise the minimum}

Take fragment $A$. In atomic units, the energy of a determinant with occupied spin orbitals $\phi_i$ is
\begin{equation}
E=V_{nn}+\sum_i\langle i|h|i\rangle
+\frac12\sum_{ij}\left(\langle ij|ij\rangle-\langle ij|ji\rangle\right).
\label{energy}
\end{equation}
Here $V_{nn}$ is the repulsion between the nuclei of $A$, and $h$ contains the kinetic energy and the attraction to those nuclei. A ghost has no charge, so neither $V_{nn}$ nor $h$ changes when ghosts are added. The change is in the set of functions from which the $\phi_i$ may be built.

Let the columns of $C$ hold the occupied coefficients in basis $a$, with overlap matrix $S_a$ and $C^{T}S_aC=1$. Extend them by zeros on the ghost functions:
\begin{equation}
C'=\begin{pmatrix}C\\0\end{pmatrix},\qquad
S_{ab}=\begin{pmatrix}S_a&s\\s^{T}&S_b\end{pmatrix}.
\end{equation}
The block $s$ holds overlaps between own and ghost functions. The zeros remove every term containing $s$ or $S_b$:
\begin{equation}
C'^{T}S_{ab}C'=C^{T}S_aC=1 .
\end{equation}
The padded orbitals are orthonormal, and they are the same functions of position as before. Every integral in Eq.~\eqref{energy} is unchanged, so
\begin{equation}
E[C']=E_A[a].
\label{padded}
\end{equation}

The padded determinant is one of the trial states allowed in the joined basis. A minimum over a set cannot lie above a member of that set:
\begin{equation}
E_A[ab]=\min_{\text{joined basis}}E\leq E[C']=E_A[a].
\label{variational}
\end{equation}
Such a minimum exists, because the orthonormal occupied orbitals in a finite basis form a closed and bounded set on which the energy is continuous. Hence $\delta_A\geq0$. The same argument gives $\delta_B\geq0$, and Eq.~\eqref{difference} yields
\begin{equation}
D_{\mathrm{CP}}\leq D .
\label{result}
\end{equation}

\subsection*{The conditions used}

The two calculations on a fragment must have the same geometry, charge and numbers of spin-up and spin-down electrons. The ghosted search must also allow every determinant that the own-basis search allows; using the same class for both ensures this. In restricted theory, paired electrons share a spatial orbital; in unrestricted theory they need not. Comparing an unrestricted own-basis energy with a restricted ghosted energy breaks the argument, since the padded state may not be allowed in the second search.

The own basis must lie wholly inside the joined one. If near linear dependence leads a calculation to discard combinations of functions, this inclusion can be lost. The Hamiltonian must also stay the same: a ghost must not bring a core potential with it, and approximations to the integrals must not change with the basis.

Finding the global minimum of the ghosted fragment is sufficient but not necessary. Equation~\eqref{variational} needs the ghosted energy to be no higher than the padded energy. A global minimum guarantees this, but so does a local minimum reached by steady descent from the padded state. The own-basis solution can be any determinant of the right class. A practical safeguard follows: start the ghosted calculation from the padded density and compare the energies at the end. The comparison matters because a convergence accelerator need not lower the energy at each step.

\subsection*{When the lowering is nonzero}

The inequality becomes strict when the padded state can relax. To see what drives this, write the energy through the one-particle density operator $\gamma$ as
\begin{equation}
E=V_{nn}+\operatorname{Tr}(h\gamma)+\tfrac12\operatorname{Tr}[\gamma G(\gamma)],
\end{equation}
where $G$ is the linear Coulomb-minus-exchange operator. It is symmetric, $\operatorname{Tr}[\gamma_1G(\gamma_2)]=\operatorname{Tr}[\gamma_2G(\gamma_1)]$, so the two variations of the last term are equal and cancel its factor $1/2$. With the Fock operator $F=h+G(\gamma)$,
\begin{equation}
dE=\operatorname{Tr}(F\,d\gamma).
\end{equation}

Now mix a real occupied orbital $i$ with a real empty orbital $u$ of the same spin, $\phi_i\to\cos\theta\,\phi_i+\sin\theta\,\phi_u$. To first order, $d\gamma=\theta(|u\rangle\langle i|+|i\rangle\langle u|)$, and therefore $dE=2\theta F_{ui}$. If $F_{ui}\neq0$, one sign of $\theta$ lowers the energy. Keeping the next term, with curvature $K>0$,
\begin{equation}
E(\theta)\simeq E(0)+2F_{ui}\theta+\tfrac12K\theta^2 .
\end{equation}
The minimum lies at $\theta=-2F_{ui}/K$. Insertion gives $-4F_{ui}^2/K+2F_{ui}^2/K$, so this one rotation lowers the energy by $2F_{ui}^2/K$ at quadratic order. In restricted theory both spins must rotate together; the slope is then $4F_{ui}$ and the lowering is $8F_{ui}^2/K$, with $K$ the curvature of the joint rotation.

The coupling has a direct meaning. For a canonical own-basis orbital with energy $\varepsilon_i$, define the residual $r_i=(F-\varepsilon_i)\phi_i$. The own-basis Hartree-Fock equations make $r_i$ orthogonal to every function in $a$, although $r_i$ itself need not vanish. Let $P$ project onto the space of $a$. A ghost function $g$ supplies the new normalized direction
\begin{equation}
\phi_u=\frac{(1-P)g}{\|(1-P)g\|}.
\end{equation}
Since $\phi_u$ is orthogonal to $\phi_i$, and $Pg$ is orthogonal to $r_i$,
\begin{equation}
F_{ui}=\langle u|(F-\varepsilon_i)|i\rangle
=\frac{\langle g|r_i\rangle}{\|(1-P)g\|}.
\label{residual}
\end{equation}
A ghost function acts at first order by overlapping the part of the Hartree-Fock equation that the fragment's own basis failed to satisfy.

Two limits follow. If the own basis is complete, the ghosts add no new direction and $\delta_A=0$. If the ghosts are far away, $r_i$ has decayed where they sit, because each of its terms contains a localized own-basis orbital. The coupling then vanishes, and so does the lowering, as long as the ghosted minimum develops continuously from the padded state. A plane-wave calculation gives a third case. With a fixed cell and cutoff, the functions do not depend on which atoms are present, so the own and joined sets coincide and this correction is zero.

\subsection*{Water on a small ionic patch}

The example places water above a sodium ion of a square Na$_2$Cl$_2$ patch. The Na--Cl spacing is 2.82 angstrom and the oxygen height is 2.40 angstrom. Water lies flat, with O--H lengths of 0.96 angstrom and an angle of 104.5 degrees; the bisector of this angle points along the patch diagonal, with one hydrogen on either side. These lengths and angles are model inputs; the structure was not optimized.

In restricted Hartree-Fock theory with the 6-31G basis, water has the same energy in its own basis and in padded form, $-75.9839403$ hartree, as Eq.~\eqref{padded} requires. After relaxation with the patch's ghost functions it has $-75.9886013$ hartree. The lowering is 0.004661 hartree, or 0.127 eV.

The Fock coupling shows why the state relaxes. The norm of the occupied-empty block is below $10^{-6}$ eV in water's own basis, where the orbitals are converged. For the same orbitals seen in the joined basis it is 1.17 eV. The orbitals have not changed, but there are new directions in which they are not stationary.

The patch is lowered by 0.017 eV, so
\begin{equation}
D-D_{\mathrm{CP}}=0.0174+0.1268=0.1442\ \mathrm{eV}.
\end{equation}
The binding energy falls from $D=0.775$ eV to $D_{\mathrm{CP}}=0.631$ eV. Both ghosted solutions passed a test of local stability within restricted theory. That does not prove them global minima, but their energies lie below the padded ones, which is all the inequality needs.

A larger mixed set, def2-TZVP on Na, O and H with def2-SVP on Cl, gives $D=0.629$ eV and $D_{\mathrm{CP}}=0.548$ eV. The total correction shrinks to 0.081 eV, but its parts move in opposite directions: water's lowering falls to 0.026 eV while the patch's rises to 0.055 eV. There is no contradiction. Each lowering is a difference between two energies that both change with the basis, and the variational principle does not order such differences. The calculation does not identify the cause of the patch's rise. Replacing the mixed set by def2-TZVPP on every atom lowers $D_{\mathrm{CP}}$ by a further 0.004 eV, so its third decimal is not converged.

\subsection*{Lower does not mean closer to the basis limit}

Let $E^\infty$ denote a complete-basis Hartree-Fock minimum, and let $e=E-E^\infty\geq0$ be the error of a finite-basis minimum. Here the complex is also taken at its global minimum. Then
\begin{equation}
D_{\mathrm{CP}}-D^\infty=e_A[ab]+e_B[ab]-e_{AB}.
\end{equation}
Every error on the right is non-negative, but their combination can have either sign. The corrected value may lie above or below the limit, and Eq.~\eqref{result} does not say which of $D$ and $D_{\mathrm{CP}}$ is nearer. In the example the 6-31G corrected value is nearer than the uncorrected one to either value from the larger set. The larger set is itself incomplete, so this comparison does not establish the distance from the limit.

\subsection*{If the geometry is allowed to move}

The fixed-geometry result can be extended. Let $R$ be the geometry of the complex, and measure binding from fragments relaxed in their own bases. Call this binding $D_r(R)$. The corrected curve is
\begin{equation}
D_{r,\mathrm{CP}}(R)=D_r(R)-\delta_A(R)-\delta_B(R),
\end{equation}
because the same own-basis deformation energies enter both curves. Suppose the corrected curve has its greatest value at $R_c$. Then
\begin{equation}
D_{r,\mathrm{CP}}(R_c)\leq D_r(R_c)\leq\max_R D_r(R).
\end{equation}
The best corrected binding cannot exceed the best uncorrected one, even if they occur at different geometries. This requires both greatest values to be found over the same range of geometries. If a search on the uncorrected curve stops at a poorer adsorption site, the reported numbers can be in the opposite order.

\subsection*{How a wrong solution reverses the correction}

Two distant sodium atoms show what happens when the ghosted calculation stops too high. Each atom has one outer electron. In the lower unrestricted state the two electrons have opposite spins and sit on different atoms. In a second state, both occupy the same orbital spread over the pair.

A model with one orbital per atom gives the reason for the gap. Let $l$ and $r$ be orthogonal site orbitals with energy $\epsilon$ and hopping $t<0$. The repulsion is $U$ for two electrons on one site and $V$ for electrons on different sites; products $l(\mathbf r)r(\mathbf r)$ are neglected in the repulsion. The localized state has
\begin{equation}
E_{\mathrm{loc}}=2\epsilon+V .
\end{equation}
The shared orbital $(l+r)/\sqrt2$ has one-electron energy $\epsilon+t$ and puts half of each electron on each site. Of the four site combinations, each with weight $1/4$, two cost $U$ and two cost $V$:
\begin{align}
E_{\mathrm{sh}}&=2\epsilon+2t+\tfrac12(U+V),\\
E_{\mathrm{sh}}-E_{\mathrm{loc}}&=2t+\tfrac12(U-V).
\label{gap}
\end{align}
At large separation $t$ vanishes, while $U$ exceeds $V$. The shared state is then higher because it places both electrons on one atom half of the time.

It is nevertheless stationary. Exchanging the two sites leaves its density unchanged, so the Fock operator cannot couple the occupied even orbital $(l+r)/\sqrt2$ to the empty odd orbital $(l-r)/\sqrt2$. Equal spin densities also produce equal Fock operators for the two spins, so an iteration that starts with equal densities keeps them equal, apart from rounding errors. It can converge without finding the lower state.

The numerical case uses unrestricted Hartree-Fock in 6-31G, with the atoms 7.0 angstrom apart and a water molecule midway, its oxygen 1.0 angstrom from the line joining them. The fragments are the sodium pair and the water. The uncorrected binding is 0.121 eV. Started from the padded opposite-spin density, the ghosted pair falls by 0.0001 eV, and the corrected binding is 0.038 eV. Almost all of this correction comes from water.

Started from equal spin densities, the ghosted pair ends 1.4835 eV above the own-basis pair. Its expectation value of the squared spin is zero to the printed digits, against 0.996 $\hbar^2$ for the opposite-spin solution. Water's lowering is $0.1214-0.0376-0.0001=0.0837$ eV, so the apparent corrected binding is
\begin{equation}
0.1214+1.4835-0.0837=1.5212\ \mathrm{eV}.
\end{equation}
The increase of 1.40 eV is not a basis-set effect: without ghosts the same two solutions differ by 1.4837 eV, and the ghosts lower the equal-spin one by only 0.0002 eV. With the valence orbitals of the opposite-spin pair held fixed, $t=-0.11$, $U=5.87$ and $V=2.05$ eV, so the two-site formula gives 1.69 eV. It identifies the dominant term but overestimates the self-consistent gap by about 0.2 eV. The two pair energies belong to different electronic solutions. Ghost functions do lower the minimum, but this calculation did not find it.

\subsection*{What the correction means for deposition}

Water can supply the oxygen in oxide deposition, and its residence time on a surface affects how long a purge must last. For simple first-order desorption whose barrier equals the binding energy, the mean residence time is $\tau=\nu^{-1}\exp(D/k_BT)$. With the attempt rate $\nu$ held fixed, the uncorrected and corrected times have the ratio
\begin{equation}
\frac{\tau}{\tau_{\mathrm{CP}}}
=\exp\left(\frac{D-D_{\mathrm{CP}}}{k_BT}\right).
\end{equation}
At 450 K, a rough deposition temperature, $k_BT=0.0388$ eV. The 6-31G correction of 0.1442 eV gives a factor of about 41. A modest energy correction therefore matters to a rate estimate, although the factor says nothing about the accuracy of the corrected time.

The patch is a small rock-salt model and not a growing oxide film. Its largest estimated omission is the rest of the crystal. Unit point charges in place of the missing ions of a four-layer slab, acting on unpolarized water, change the binding by $-0.34$ eV; widening the slab from $8\times8$ to $12\times12$ ions per layer moves this by less than 0.002 eV. The shift is more than twice the 6-31G counterpoise correction. Going to the larger basis changes $D_{\mathrm{CP}}$ by $-0.08$ eV. Correlation adds about 0.03 eV at second order in the larger set, with deep cores frozen and ghost functions included. This term is not converged: def2-TZVPP on every atom raises it by about 0.02 eV. Geometry relaxation, zero-point motion and slab polarization were not estimated. On a real oxide, water may also dissociate, and a single desorption energy would then be insufficient. The calculated binding should not be used as a process value.

The second-order correlation term also marks a boundary of the proof. That energy is not the minimum of an expectation value over trial states, so Eq.~\eqref{variational} does not apply to it. The guaranteed direction belongs to the Hartree-Fock part, under the conditions given above. The numerical output below gives the fragment lowerings and the binding energies.

\section*{Table of computed values}
\begin{verbatim}
WATER ON Na2Cl2, RESTRICTED HARTREE-FOCK
Na-Cl spacing: 2.82 angstrom
O height above Na: 2.40 angstrom
O-H length: 0.96 angstrom
H-O-H angle: 104.5 degree
6-31G: 65 joined basis functions
  patch lowering by ghosts: 0.0174 eV
  water lowering by ghosts: 0.1268 eV
  uncorrected binding D: 0.7747 eV
  corrected binding D_CP: 0.6305 eV
  total correction D-D_CP: 0.1442 eV
larger mixed set: 143 joined basis functions
  patch lowering by ghosts: 0.0552 eV
  water lowering by ghosts: 0.0260 eV
  uncorrected binding D: 0.6294 eV
  corrected binding D_CP: 0.5482 eV
  total correction D-D_CP: 0.0811 eV
6-31G water energy, own basis: -75.9839403 hartree
6-31G water energy, padded: -75.9839403 hartree
6-31G water energy, ghosted: -75.9886013 hartree
Water Fock coupling, own basis: 6.9e-07 eV
Water Fock coupling, padded: 1.1717 eV
Ghosted patch and water locally stable: True, True
SIZES OF OMITTED EFFECTS
Change of D_CP, larger set minus 6-31G: -0.0823 eV
Second-order correlation part of binding: 0.0264 eV
Missing slab part of binding, 8x8x4 ions: -0.3407 eV
Missing slab part of binding, 12x12x4 ions: -0.3422 eV
Rough deposition temperature: 450 K
Thermal energy kT: 0.0388 eV
Desorption-time factor from 6-31G correction: 41.2
TWO SODIUM ATOMS AND WATER, UNRESTRICTED HARTREE-FOCK, 6-31G
Na-Na separation: 7.0 angstrom
O height above Na-Na line: 1.0 angstrom
Uncorrected binding D: 0.1214 eV
Corrected binding, broken-spin start: 0.0376 eV
False corrected binding, equal-spin start: 1.5212 eV
Sodium-pair lowering, broken-spin start: 0.0001 eV
Equal-spin ghosted pair above own-basis pair: 1.4835 eV
Spin square, broken-spin ghosted pair: 0.9962 hbar^2
Spin square, equal-spin ghosted pair: 0.0000 hbar^2
\end{verbatim}
